# Twin orientation in a (111)-textured copper film: a program that tests the result

```python
"""Twin of a (111)-textured copper grain on an inclined {111} plane.

Result under test: with film normal n = [111] and twin plane normal
m = [-1 1 1], the twin has a {511} plane parallel to the film surface, and
its nearest <111> axis is tilted from the film normal by arccos(7/9).
The twin lattice is built from reversed stacking of close-packed layers,
without using the reflection formula, and is then compared with it.
a: cubic lattice constant; all lengths in nm, printed angles in degrees.
"""
import itertools
import math
import numpy as np
from scipy.optimize import minimize
from scipy.spatial.transform import Rotation


def unit(v):
    v = np.asarray(v, dtype=float)
    return v / np.linalg.norm(v)


def axis_angle(u, v):
    """Angle in degrees between two undirected axes."""
    return math.degrees(math.acos(min(1.0, abs(unit(u) @ unit(v)))))


def reflect_indices(normal, plane):
    """Mirror an integer normal in a {111} plane; return lowest integers."""
    normal, plane = np.array(normal), np.array(plane)
    image = 3 * normal - 2 * int(normal @ plane) * plane
    return image // math.gcd(*[int(abs(x)) for x in image])


def family(v):
    return tuple(sorted((int(abs(x)) for x in v), reverse=True))


def name(fam):
    return "{" + " ".join(str(x) for x in fam) + "}"


# Rough typical values for a copper interconnect film on silicon
a = 0.361                 # nm
wavelength = 0.154        # nm, common laboratory X-ray line
short_wavelength = 0.071  # nm, harder laboratory X-ray line
spread = 3.0              # degrees, fibre texture spread
cooling = 380.0           # K
mismatch = 14e-6          # 1/K, copper minus silicon expansion
C11, C12, C44 = 170.0, 120.0, 75.0  # GPa

n_int, m_int = np.array([1, 1, 1]), np.array([-1, 1, 1])
n, m = unit(n_int), unit(m_int)
planes = [(1, 1, 1), (-1, 1, 1), (1, -1, 1), (1, 1, -1)]

# Parent and twin lattices from stacking; basis vectors are rows
t1 = a / 2 * np.array([1.0, 1.0, 0.0])
t2 = a / 2 * np.array([1.0, 0.0, 1.0])
step = a / 2 * np.array([0.0, 1.0, 1.0])
height = step @ m
shift = step - height * m
parent_basis = np.array([t1, t2, step])
twin_basis = np.array([t1, t2, height * m - shift])
coefficients = np.array(list(itertools.product(range(-4, 5), repeat=3)))
parent_points = coefficients @ parent_basis
twin_points = coefficients @ twin_basis

# Atoms in the boundary layer have twelve neighbours at the fcc distance
bicrystal = np.vstack([parent_points[parent_points @ m < 1e-9],
                       twin_points[twin_points @ m > 1e-9]])
distance = np.linalg.norm(bicrystal, axis=1)
near = distance[(distance > 1e-9) & (distance < 0.8 * a)]
assert len(near) == 12
assert np.allclose(near, a / math.sqrt(2))


def same_lattice(basis_1, basis_2):
    c = basis_1 @ np.linalg.inv(basis_2)
    return (np.allclose(c, np.round(c), atol=1e-8)
            and abs(abs(np.linalg.det(c)) - 1) < 1e-8)


# Mirror and rotations reproduce the stacked twin; a 30 degree turn does not
mirror = np.eye(3) - 2 * np.outer(m, m)
assert same_lattice(parent_basis @ mirror.T, twin_basis)
assert not same_lattice(parent_basis, twin_basis)
for degrees, expected in ((60, True), (180, True), (30, False)):
    turn = Rotation.from_rotvec(math.radians(degrees) * m).as_matrix()
    assert same_lattice(parent_basis @ turn.T, twin_basis) == expected

# Find cubic axes of the twin by searching for lattice vectors of length a
lengths = np.linalg.norm(twin_points, axis=1)
candidates = twin_points[np.abs(lengths - a) < 1e-9] / a
assert len(candidates) == 6
axes = []
for vector in candidates:
    if all(abs(vector @ other) < 1e-8 for other in axes):
        axes.append(vector)
axes = np.array(axes)
assert axes.shape == (3, 3)

# Read the surface indices from the twin's own axes
components = axes @ n
raw_indices = components / np.min(np.abs(components))
assert np.allclose(raw_indices, np.round(raw_indices), atol=1e-8)
surface_family = family(np.round(raw_indices))
image = reflect_indices(n_int, m_int)
assert surface_family == family(image) == (5, 1, 1)


def layer_spacing(points):
    levels = np.abs(points @ n)
    return float(np.min(levels[levels > 1e-8]))


d_parent, d_twin = layer_spacing(parent_points), layer_spacing(twin_points)
assert abs(d_parent - a / math.sqrt(3)) < 1e-10
assert abs(d_twin - a / math.sqrt(27)) < 1e-10

# Tilts of the twin's four <111> axes, from the stacked lattice
poles = [unit(np.array(p) @ axes) for p in planes]
poles.sort(key=lambda p: axis_angle(p, n))
tilts = [axis_angle(p, n) for p in poles]
predicted = [math.degrees(math.acos(c)) for c in (7/9, 5/9, 5/9, 1/3)]
assert np.allclose(tilts, predicted, atol=1e-6)
plane_angle = axis_angle(n, m)
assert abs(tilts[0] - (180 - 2 * plane_angle)) < 1e-6
assert axis_angle(poles[0], image) < 1e-5
assert axis_angle(poles[3], m) < 1e-5
parent_tilts = sorted(axis_angle(p, n) for p in planes)
assert all(abs(t - tilts[0]) > 10 for t in parent_tilts)


def rotated_family(normal, plane):
    """Family in a twin made by a 60 degree turn, without reflection."""
    turn = Rotation.from_rotvec(math.pi / 3 * unit(plane)).as_matrix()
    v = 3 * turn.T @ np.array(normal, dtype=float)
    assert np.allclose(v, np.round(v), atol=1e-8)
    v = np.round(v).astype(int)
    return family(v // math.gcd(*[int(abs(x)) for x in v]))


first = [family(reflect_indices(n_int, p)) for p in planes]
second = [family(reflect_indices(image, p)) for p in planes]
assert first == [rotated_family(n_int, p) for p in planes]
assert second == [rotated_family(image, p) for p in planes]
assert first.count((5, 1, 1)) == 3 and first.count((1, 1, 1)) == 1

# Bragg condition in a symmetric scan
sine_parent = wavelength / (2 * d_parent)
sine_twin = wavelength / (2 * d_twin)
assert sine_parent < 1 < sine_twin
short_twin = 2 * math.degrees(math.asin(short_wavelength / (2 * d_twin)))
short_third = 2 * math.degrees(
    math.asin(3 * short_wavelength / (2 * d_parent)))
assert abs(short_twin - short_third) < 1e-8

# Texture spread: film normal on a cone around the parent's [111]
u = unit(np.cross(n, m))
w = np.cross(n, u)
delta = math.radians(spread)
spread_tilts = []
for phi in np.linspace(0, 2 * math.pi, 721):
    film = math.cos(delta) * n + math.sin(delta) * (
        math.cos(phi) * u + math.sin(phi) * w)
    spread_tilts.append(axis_angle(film, poles[0]))
low, high = min(spread_tilts), max(spread_tilts)
assert abs(low - tilts[0] + spread) < 1e-3
assert abs(high - tilts[0] - spread) < 1e-3


# Thermal strain with fixed in-plane strain and a traction-free surface.
# The twin is treated as free, not held by its parent grain. In a thin twin
# layer inside the parent, the 38.9 degree pole shifts by about -0.7 degrees.
def stress(strain):
    return (C12 * np.trace(strain) * np.eye(3) + 2 * C44 * strain
            + (C11 - C12 - 2 * C44) * np.diag(np.diag(strain)))


def gradient(normal, in_plane, b):
    return (in_plane * (np.eye(3) - np.outer(normal, normal))
            + np.outer(b, normal))


def traction(normal, in_plane, b):
    h = gradient(normal, in_plane, b)
    return stress((h + h.T) / 2) @ normal


def relax(normal, in_plane):
    matrix = np.column_stack([traction(normal, 0.0, e) for e in np.eye(3)])
    return np.linalg.solve(matrix, -traction(normal, in_plane, np.zeros(3)))


strain_in = mismatch * cooling
b111 = relax(n, strain_in)
closed = (-2 * (C11 + 2*C12 - 2*C44) / (C11 + 2*C12 + 4*C44)) * strain_in
assert np.allclose(b111, closed * n, atol=1e-12)
n511 = unit(image)
b511 = relax(n511, strain_in)


def scaled_energy(x):
    h = gradient(n511, 1.0, x)
    e = (h + h.T) / 2
    return 0.5 * np.sum(stress(e) * e) / C11


minimum = minimize(scaled_energy, np.zeros(3), method="BFGS")
# Finite-difference gradients limit the accuracy of this minimum
assert np.allclose(minimum.x, b511 / strain_in, atol=1e-4)
deformation = np.eye(3) + gradient(n511, strain_in, b511)
inverse_transpose = np.linalg.inv(deformation).T
assert axis_angle(inverse_transpose @ n511, n511) < 1e-5
pole_shifts = []
for p in planes:
    before = axis_angle(p, n511)
    after = axis_angle(inverse_transpose @ np.array(p), n511)
    pole_shifts.append((before, after - before))
pole_shifts.sort()
assert abs(pole_shifts[0][0] - tilts[0]) < 1e-6
largest_shift = max(abs(s) for _, s in pole_shifts)
assert largest_shift < spread

print("Film normal in parent axes:", n_int.tolist())
print("Twin plane normal:", m_int.tolist())
print("Dot product n.m:", int(n_int @ m_int))
print(f"Angle of twin plane to surface: {plane_angle:.2f} degrees")
print("Reflected normal, lowest integers:", image.tolist())
print("Surface family from stacked twin:", name(surface_family))
print(f"Cosine of nearest <111> tilt: {abs(poles[0] @ n):.6f}")
print(f"Nearest <111> tilt: {tilts[0]:.2f} degrees")
print("All twin <111> tilts (degrees):",
      ", ".join(f"{x:.2f}" for x in tilts))
print("Parent <111> tilts (degrees):",
      ", ".join(f"{x:.2f}" for x in parent_tilts))
print("Neighbours of a boundary atom:", len(near))
for p, fam in zip(planes, first):
    print("Twin plane", p, "gives surface", name(fam))
print(f"Lattice constant (rough): {a:.3f} nm")
print(f"Parent (111) spacing: {d_parent:.4f} nm")
print(f"Twin {{511}} spacing: {d_twin:.4f} nm")
print(f"X-ray wavelength (rough): {wavelength:.3f} nm")
print(f"Bragg sine for (111): {sine_parent:.3f}")
print(f"Detector angle 2theta for (111): "
      f"{2 * math.degrees(math.asin(sine_parent)):.1f} degrees")
print(f"Bragg sine required for {{511}}: {sine_twin:.3f}")
print(f"Shorter wavelength (rough): {short_wavelength:.3f} nm")
print(f"2theta there, twin {{511}}: {short_twin:.1f} degrees")
print(f"2theta there, parent third order: {short_third:.1f} degrees")
print(f"Texture spread (rough): {spread:.1f} degrees")
print(f"Tilt range with spread: {low:.2f} to {high:.2f} degrees")
print(f"Cooling (rough): {cooling:.0f} K")
print(f"Expansion mismatch (rough): {mismatch * 1e6:.0f} ppm/K")
print(f"Elastic constants C11, C12, C44 (rough): "
      f"{C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"In-plane thermal strain: {100 * strain_in:.3f} percent")
print(f"Normal strain, (111) parent: {100 * (b111 @ n):.3f} percent")
print(f"Normal strain, {{511}} twin: {100 * (b511 @ n511):.3f} percent")
print(f"Strain shift of 38.9 degree pole, free twin: {pole_shifts[0][1]:.3f} degrees")
print(f"Largest strain shift of a pole, free twin: {largest_shift:.3f} degrees")
for p, fam in zip(planes, second):
    nearest = min(axis_angle(fam, q) for q in planes)
    print("Second twin on", p, "gives", name(fam),
          f"nearest <111> at {nearest:.2f} degrees")
print("finished without a failed check")
```

Running it gives:

```
Film normal in parent axes: [1, 1, 1]
Twin plane normal: [-1, 1, 1]
Dot product n.m: 1
Angle of twin plane to surface: 70.53 degrees
Reflected normal, lowest integers: [5, 1, 1]
Surface family from stacked twin: {5 1 1}
Cosine of nearest <111> tilt: 0.777778
Nearest <111> tilt: 38.94 degrees
All twin <111> tilts (degrees): 38.94, 56.25, 56.25, 70.53
Parent <111> tilts (degrees): 0.00, 70.53, 70.53, 70.53
Neighbours of a boundary atom: 12
Twin plane (1, 1, 1) gives surface {1 1 1}
Twin plane (-1, 1, 1) gives surface {5 1 1}
Twin plane (1, -1, 1) gives surface {5 1 1}
Twin plane (1, 1, -1) gives surface {5 1 1}
Lattice constant (rough): 0.361 nm
Parent (111) spacing: 0.2084 nm
Twin {511} spacing: 0.0695 nm
X-ray wavelength (rough): 0.154 nm
Bragg sine for (111): 0.369
Detector angle 2theta for (111): 43.4 degrees
Bragg sine required for {511}: 1.108
Shorter wavelength (rough): 0.071 nm
2theta there, twin {511}: 61.5 degrees
2theta there, parent third order: 61.5 degrees
Texture spread (rough): 3.0 degrees
Tilt range with spread: 35.94 to 41.94 degrees
Cooling (rough): 380 K
Expansion mismatch (rough): 14 ppm/K
Elastic constants C11, C12, C44 (rough): 170, 120, 75 GPa
In-plane thermal strain: 0.532 percent
Normal strain, (111) parent: -0.390 percent
Normal strain, {511} twin: -0.710 percent
Strain shift of 38.9 degree pole, free twin: -0.247 degrees
Largest strain shift of a pole, free twin: 0.453 degrees
Second twin on (1, 1, 1) gives {11 11 1} nearest <111> at 31.59 degrees
Second twin on (-1, 1, 1) gives {1 1 1} nearest <111> at 0.00 degrees
Second twin on (1, -1, 1) gives {13 7 5} nearest <111> at 22.19 degrees
Second twin on (1, 1, -1) gives {13 7 5} nearest <111> at 22.19 degrees
finished without a failed check
```
